# Why local spin-density theory needs a constraining field under spin-transfer torque: verification in Python

```python
# RESULT UNDER TEST: in a steady state of noncollinear local spin-density theory
#     T_i = s_i x c_i ,   c_i = T_i x s_i / |s_i|^2 ,
# T_i : spin current into site i minus spin current out (eV; divide by hbar for a rate)
# s_i : site spin in units of hbar, m_i = 2 s_i ;  site energy is (1/2) sigma.b_i
# b_i = b_xc,i + c_i ; b_xc,i is parallel to m_i ; c_i is the constraining field (eV)
# Model: pinned ferromagnetic lead | spacer | free layer | normal lead, simple cubic,
# one band. Free planes: local E_xc = -(split/2) sum|m_i|, so b_xc,i = -split m_i/|m_i|;
# the pinned lead has a prescribed exchange field.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, expm
from pyscf.dft import libxc

q = const.e
hbar_eVs = const.hbar / q
muB = const.physical_constants["Bohr magneton"][0] / q      # eV/T
hartree = const.physical_constants["Hartree energy in eV"][0]

# illustrative model parameters, not fitted to a material (band moment far below cobalt's)
hop, centre, split = 0.4, 0.6, 1.5          # eV
temperature, bias, spacing = 300.0, 2e-4, 0.22   # K, eV, nm
n_spacer, n_free = 4, 4
kT = const.k * temperature / q
n_sites = 1 + n_spacer + n_free + 1         # one site of each lead is kept explicitly
free = slice(1 + n_spacer, 1 + n_spacer + n_free)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
eye = np.eye(2 * n_sites)
normal = np.array([0.0, 1.0, 0.0])          # normal to the plane of the moments

# rational expansion of the Fermi function: f(x) = 1/2 - sum R 2x/(x^2+pole^2)
order = 60
n = np.arange(1, order)
val, vec = eigh_tridiagonal(np.zeros(order), 0.5 / np.sqrt((2*n - 1) * (2*n + 1)))
keep = val > 0
poles, residues = 1 / val[keep], vec[0, keep]**2 / (4 * val[keep]**2)
sort = np.argsort(poles)
poles, residues = poles[sort], residues[sort]
xs = np.linspace(-200, 200, 2001)
series = 0.5 - (residues * 2 * xs[:, None] / (xs[:, None]**2 + poles**2)).sum(1)
assert np.max(abs(series - 0.5 * (1 - np.tanh(xs / 2)))) < 1e-8


def build_mesh(n_dense, n_gauss, n_window):
    """Quadratures over transverse momentum (and energy, in the bias window)."""
    k = (np.arange(n_dense) + 0.5) * np.pi / n_dense
    i, j = np.triu_indices(n_dense)
    eps = -2 * hop * (np.cos(k[i]) + np.cos(k[j]))
    w = np.where(i == j, 1.0, 2.0) / n_dense**2
    basis = np.zeros((n_gauss, len(eps)))
    basis[0] = np.sqrt(w)
    diag, off = np.zeros(n_gauss), np.zeros(n_gauss - 1)
    for p in range(n_gauss):                # Lanczos: Gauss rule for transverse energies
        r = eps * basis[p]
        diag[p] = r @ basis[p]
        for _ in range(2):
            r = r - (basis[:p + 1] @ r) @ basis[:p + 1]
        if p + 1 < n_gauss:
            off[p] = np.linalg.norm(r)
            basis[p + 1] = r / off[p]
    z, wz = [], []
    for p in range(len(poles)):             # poles near the real axis need more nodes
        size = max(24, n_gauss // (2 * p + 1))
        node, v = eigh_tridiagonal(diag[:size], off[:size - 1])
        z.append(1j * poles[p] * kT - node)
        wz.append(kT * residues[p] * v[0]**2)
    edge = 4 * hop + 12 * kT
    x = np.linspace(-edge, edge, n_window)  # energy along the stack
    d = bias / (2 * kT)
    wx = np.array([w @ (np.sinh(d) / (np.cosh((e + eps) / kT) + np.cosh(d))) for e in x])
    return np.concatenate(z), np.concatenate(wz), x, wx * (x[1] - x[0]) / (2 * np.pi)


def lead_sigma(w):
    return 0.5 * (w - np.sqrt(w - 2 * hop) * np.sqrt(w + 2 * hop))


def hamiltonian(fields, shift=0.0):
    h = np.zeros((2 * n_sites, 2 * n_sites), complex)
    for a in range(n_sites):
        b = slice(2 * a, 2 * a + 2)
        level = centre + (shift if free.start <= a < free.stop else 0.0)
        h[b, b] = level * np.eye(2) + 0.5 * np.einsum("c,cab->ab", fields[a], pauli)
        if a + 1 < n_sites:
            nb = slice(2 * a + 2, 2 * a + 4)
            h[b, nb] = h[nb, b] = -hop * np.eye(2)
    return h


def open_matrix(z, h):
    left = np.stack([lead_sigma(z - centre + split / 2),
                     lead_sigma(z - centre - split / 2)], axis=1)
    right = lead_sigma(z - centre)
    a = z[:, None, None] * eye - h
    for s in range(2):
        a[:, s, s] -= left[:, s]
        a[:, -1 - s, -1 - s] -= right
    return a, -2 * left.imag, -2 * right.imag


def density(fields, sign, mesh, shift=0.0):
    """Density matrix; sign = +1, 0, -1 sets mu_left - mu_right = sign*bias."""
    z, wz, x, wx = mesh
    h = hamiltonian(fields, shift)
    a, _, _ = open_matrix(z - sign * bias / 2, h)
    part = np.tensordot(wz, np.linalg.inv(a), axes=1)
    rho = 0.5 * eye + part + part.conj().T
    landauer = 0.0
    if sign:
        a, gam_l, gam_r = open_matrix(x.astype(complex), h)
        source = np.broadcast_to(eye[:, :2].astype(complex), (len(x), 2 * n_sites, 2))
        amp = np.linalg.solve(a, source)
        amp = amp * np.sqrt(np.maximum(wx[:, None] * gam_l, 0))[:, None, :]
        landauer = sign * np.sum(gam_r[:, None, None] * abs(amp[:, -2:, :])**2)
        flat = amp.transpose(1, 0, 2).reshape(2 * n_sites, -1)
        rho = rho + sign * flat @ flat.conj().T
    return rho, landauer


def moments(rho):
    r = rho.reshape(n_sites, 2, n_sites, 2)
    return np.einsum("cab,ibia->ic", pauli, r).real


def occupations(rho):
    return np.diag(rho).real.reshape(n_sites, 2).sum(1)


def bond_flows(rho):
    r = rho.reshape(n_sites, 2, n_sites, 2)
    link = np.array([r[a + 1, :, a, :] for a in range(n_sites - 1)])
    spin = hop * np.einsum("cab,iba->ic", pauli, link).imag
    charge = 2 * hop * np.einsum("iaa->i", link).imag
    torque = np.zeros((n_sites, 3))
    torque[1:-1] = spin[:-1] - spin[1:]
    return torque, charge


def frame(theta):
    e = np.array([np.sin(theta), 0, np.cos(theta)])
    away = np.array([np.cos(theta), 0, -np.sin(theta)])   # away from the pinned moment
    return e, np.array([away, normal])


def make_fields(theta, c):
    e, axes = frame(theta)
    f = np.zeros((n_sites, 3))
    f[0] = [0, 0, -split]
    f[free] = -split * e + c.reshape(n_free, 2) @ axes
    return f


def tilt(theta, c, sign, mesh):
    rho, lan = density(make_fields(theta, c), sign, mesh)
    return (moments(rho)[free] @ frame(theta)[1].T).ravel(), rho, lan


def hold(theta, sign, mesh, jac):
    c = np.zeros(2 * n_free)
    for _ in range(40):
        r, rho, lan = tilt(theta, c, sign, mesh)
        if np.max(abs(r)) < 1e-12:
            break
        c = c - np.linalg.solve(jac, r)
    assert np.max(abs(r)) < 1e-12
    return c, rho, lan


def layer_torque(rho, theta):
    """Free-layer torque: (toward pinned moment, normal to plane), eV."""
    total = bond_flows(rho)[0][free].sum(0)
    return np.array([-total @ frame(theta)[1][0], total @ normal])


# 1. the local functional: vector derivative of a real LSDA energy density
def lsda(n_el, m_vec):
    m = np.linalg.norm(m_vec)
    up, dn = np.array([(n_el + m) / 2]), np.array([(n_el - m) / 2])
    exc, vxc = libxc.eval_xc("LDA_X,LDA_C_PW", (up, dn), spin=1, deriv=1)[:2]
    return n_el * exc[0], vxc[0][0]

n_el, m_vec, step = 0.05, np.array([0.006, -0.004, 0.012]), 1e-5
b_xc = np.array([(lsda(n_el, m_vec + step * u)[0] - lsda(n_el, m_vec - step * u)[0]) / step
                 for u in np.eye(3)])       # b = 2 dE/dm
v_up, v_dn = lsda(n_el, m_vec)[1]
m_hat = m_vec / np.linalg.norm(m_vec)
assert np.allclose(b_xc, (v_up - v_dn) * m_hat, atol=1e-6)

# 2. hold the free layer at 90 degrees, with and without current
mesh = build_mesh(120, 160, 800)
right_angle = np.pi / 2
zero = np.zeros(2 * n_free)
base = tilt(right_angle, zero, 0, mesh)[0]
h_c = 1e-3
jac = np.array([(tilt(right_angle, h_c * u, 0, mesh)[0] - base) / h_c
                for u in np.eye(2 * n_free)]).T
c, rho, landauer = hold(right_angle, 1, mesh, jac)
c0, rho0, _ = hold(right_angle, 0, mesh, jac)
_, rho_rev, _ = hold(right_angle, -1, mesh, jac)
torque, charge = bond_flows(rho)
m = moments(rho)
spin = m / 2
c_vec = c.reshape(n_free, 2) @ frame(right_angle)[1]
assert np.allclose(torque[free], np.cross(spin[free], c_vec), atol=1e-10)
inverse = np.cross(torque[free], spin[free]) / np.sum(spin[free]**2, 1)[:, None]
assert np.allclose(inverse, c_vec, atol=1e-9)
assert np.max(abs(torque[1:free.start])) < 1e-10        # no torque in the spacer
assert np.allclose(charge, landauer, rtol=1e-6, atol=1e-11)
tq, tq0, tq_rev = [layer_torque(r, right_angle) for r in (rho, rho0, rho_rev)]
assert abs(tq0[0]) < 1e-10 and abs(tq[0]) > 1e-8
assert abs(tq_rev[0] + tq[0]) < 0.02 * abs(tq[0])

# 3. release: short-time motion with and without the constraining field
def spin_rate(fields, dt=1e-4):
    u = expm(-1j * dt * hamiltonian(fields))
    ahead, back = u @ rho @ u.conj().T, u.conj().T @ rho @ u
    return (moments(ahead) - moments(back))[free] / (4 * dt)

rate_free = spin_rate(make_fields(right_angle, zero))
rate_held = spin_rate(make_fields(right_angle, c))
assert np.allclose(rate_free, torque[free], atol=2e-9)
assert np.max(abs(rate_held)) < 2e-9

# 4. prescribed exchange direction: output moments tilt, a hidden constraint
_, rho_p, _ = tilt(right_angle, zero, 1, mesh)
m_p = moments(rho_p)[free]
m_p_hat = m_p / np.linalg.norm(m_p, axis=1)[:, None]
e_free = frame(right_angle)[0]
hidden = -split * e_free + split * m_p_hat
assert np.allclose(bond_flows(rho_p)[0][free], np.cross(m_p / 2, hidden), atol=1e-10)
max_tilt = np.max(np.linalg.norm(np.cross(m_p_hat, e_free), axis=1))
assert max_tilt > 1e-7
tq_p = layer_torque(rho_p, right_angle)

# 5. collinear layers: current flows, no constraint is needed
flow_collinear = []
for theta in (0.0, np.pi):
    r, rho_c, lan = tilt(theta, zero, 1, mesh)
    assert np.max(abs(r)) < 1e-11 and np.max(abs(bond_flows(rho_c)[0])) < 1e-10
    flow_collinear.append(lan)
assert min(flow_collinear) > 1e-8

# 6. nonparallel, rotation-invariant functional: site torques, but no total torque
def nonlocal_energy(mm):
    d = np.sum(mm[:-1] * mm[1:], axis=1)
    return -0.1 * np.sum(d + d**2)          # eV

grad = np.zeros_like(m)
for a in range(n_sites):
    for k in range(3):
        dm = np.zeros_like(m)
        dm[a, k] = 1e-4
        grad[a, k] = (nonlocal_energy(m + dm) - nonlocal_energy(m - dm)) / 2e-4
site_torque = np.cross(grad, m)
assert np.max(abs(site_torque)) > 1e-6 and np.max(abs(site_torque.sum(0))) < 1e-9

# 7. other angles, mesh convergence, neglected effects
angles = {}
for deg in (45, 135):
    angles[deg] = layer_torque(hold(np.radians(deg), 1, mesh, jac)[1], np.radians(deg))
fine = build_mesh(180, 240, 1600)
tq_fine = layer_torque(hold(right_angle, 1, fine, jac)[1], right_angle)
shift_rel = abs(tq_fine / tq - 1)
assert shift_rel[0] < 0.05
rho_s, _ = density(make_fields(right_angle, zero), 1, mesh, shift=0.1)
level_effect = layer_torque(rho_s, right_angle)[0] / tq_p[0] - 1

area = (spacing * 1e-9)**2
def current_density(flow):                  # A/cm2
    return q * flow / hbar_eVs / area * 1e-4
j90 = current_density(landauer)
atom_moment = 1.7                           # Bohr magnetons, rough cobalt-like value
b_atom = abs(tq[0]) / n_free / (atom_moment * muB)
m_sat = atom_moment * muB * q / (spacing * 1e-9)**3
demag = const.mu_0 * m_sat
damping, radius, flip_length, free_path = 0.01, 50.0, 40.0, 10.0   # rough; nm
oersted = const.mu_0 * j90 * 1e4 * radius * 1e-9 / 2
dn = np.max(abs(occupations(rho) - occupations(rho0)))
coulomb = q / (4 * np.pi * const.epsilon_0 * spacing * 1e-9)
turn = hbar_eVs * n_free * atom_moment / 2 / abs(tq[0])
transit = hbar_eVs * n_free / (2 * hop)

print(f"hopping, band centre, splitting: {hop}, {centre}, {split} eV")
print(f"temperature {temperature:.0f} K, bias {bias*1e3:.2f} mV, plane spacing {spacing} nm")
print(f"spacer planes {n_spacer}, free planes {n_free}")
print(f"LSDA sample: n {n_el}, |m| {np.linalg.norm(m_vec):.4f} bohr^-3")
print(f"LSDA field along m: {b_xc @ m_hat * hartree:.4f} eV")
print(f"LSDA field across m: {np.linalg.norm(np.cross(b_xc, m_hat))*hartree:.1e} eV")
print("90 deg, with current; per free plane, torque and field in ueV:")
print("plane  moment(muB)  T_to_pinned  T_normal  c_normal  c_inplane")
for a in range(n_free):
    t_a = torque[free][a]
    print(f"{a+1}  {np.linalg.norm(m[free][a]):.4f}  {t_a[2]*1e6:.4f}  {t_a[1]*1e6:.4f}"
          f"  {c_vec[a, 1]*1e6:.4f}  {-c_vec[a, 2]*1e6:.4f}")
print("(c_inplane is counted positive away from the pinned moment)")
print(f"largest |T - s x c|: {np.max(abs(torque[free]-np.cross(spin[free], c_vec))):.1e} eV")
print(f"layer torque to pinned, +bias: {tq[0]*1e6:.4f} ueV")
print(f"layer torque to pinned, zero bias: {tq0[0]*1e6:.1e} ueV")
print(f"layer torque to pinned, -bias: {tq_rev[0]*1e6:.4f} ueV")
print(f"layer torque normal, +bias: {tq[1]*1e6:.3f} ueV")
print(f"layer torque normal, zero bias: {tq0[1]*1e6:.3f} ueV")
for deg in (45, 135):
    print(f"{deg} deg: to pinned {angles[deg][0]*1e6:.4f}, normal {angles[deg][1]*1e6:.3f} ueV")
print(f"finer mesh changes to-pinned torque by {shift_rel[0]*100:.3f} %")
print(f"finer mesh changes normal torque by {shift_rel[1]*100:.3f} %")
print(f"current density at 90 deg: {j90:.3e} A/cm2")
print(f"current density at 0 deg: {current_density(flow_collinear[0]):.3e} A/cm2")
print(f"current density at 180 deg: {current_density(flow_collinear[1]):.3e} A/cm2")
print(f"released: largest spin rate - T: {np.max(abs(rate_free-torque[free])):.1e} eV")
print(f"held: largest spin rate: {np.max(abs(rate_held)):.1e} eV")
print(f"prescribed direction: largest output tilt {max_tilt*1e3:.4f} mrad")
print(f"prescribed direction: torque to pinned {tq_p[0]*1e6:.4f} ueV")
print(f"nonlocal model: largest site torque {np.max(abs(site_torque))*1e3:.4f} meV")
print(f"nonlocal model: total torque {np.max(abs(site_torque.sum(0)))*1e3:.1e} meV")
print(f"mean normal field, band moment: {abs(c_vec[:, 1].mean())/(2*muB)*1e3:.3f} mT")
print(f"same torque on {atom_moment} muB per atom (rough): {b_atom*1e3:.3f} mT")
print(f"demagnetizing field, same moment: {demag:.3f} T")
print(f"damping {damping} (rough) times that field: {damping*demag*1e3:.2f} mT")
print(f"Oersted field at radius {radius:.0f} nm: {oersted*1e3:.3f} mT")
thick = n_free * spacing
print(f"free thickness {thick:.2f} nm / spin-flip length {flip_length:.0f} nm (rough):"
      f" {thick/flip_length:.3f}")
stack = (n_free + n_spacer) * spacing
print(f"stack {stack:.2f} nm / mean free path {free_path:.0f} nm (rough): {stack/free_path:.3f}")
print(f"largest bias-induced site charge: {dn:.2e} electrons")
print(f"its bare Coulomb energy at one spacing: {dn*coulomb*1e3:.4f} meV")
print(f"raising the free level by 0.1 eV changes to-pinned torque by {level_effect*100:.1f} %")
print(f"time for current torque alone to turn a rigid layer 1 rad at {atom_moment} muB: {turn*1e9:.3f} ns")
print(f"lower bound on electron transit time of free layer (top band speed): {transit*1e15:.2f} fs")
print("OK")
```

Running it gives:

```
hopping, band centre, splitting: 0.4, 0.6, 1.5 eV
temperature 300 K, bias 0.20 mV, plane spacing 0.22 nm
spacer planes 4, free planes 4
LSDA sample: n 0.05, |m| 0.0140 bohr^-3
LSDA field along m: -1.3539 eV
LSDA field across m: 1.2e-10 eV
90 deg, with current; per free plane, torque and field in ueV:
plane  moment(muB)  T_to_pinned  T_normal  c_normal  c_inplane
1  0.4777  1.3041  -139.5822  5.4604  -584.4440
2  0.4584  -0.0989  31.0550  -0.4314  135.4825
3  0.4584  -0.1086  6.2938  -0.4738  27.4594
4  0.4778  0.0239  -2.6474  0.0998  -11.0820
(c_inplane is counted positive away from the pinned moment)
largest |T - s x c|: 7.0e-15 eV
layer torque to pinned, +bias: 1.1205 ueV
layer torque to pinned, zero bias: 4.2e-12 ueV
layer torque to pinned, -bias: -1.1205 ueV
layer torque normal, +bias: -104.881 ueV
layer torque normal, zero bias: -104.860 ueV
45 deg: to pinned 0.4821, normal -71.885 ueV
135 deg: to pinned 1.8145, normal -76.640 ueV
finer mesh changes to-pinned torque by 0.006 %
finer mesh changes normal torque by 0.020 %
current density at 90 deg: 4.032e+06 A/cm2
current density at 0 deg: 3.984e+06 A/cm2
current density at 180 deg: 8.136e+04 A/cm2
released: largest spin rate - T: 9.7e-13 eV
held: largest spin rate: 2.8e-13 eV
prescribed direction: largest output tilt 0.3965 mrad
prescribed direction: torque to pinned 1.1205 ueV
nonlocal model: largest site torque 0.0158 meV
nonlocal model: total torque 3.5e-11 meV
mean normal field, band moment: 10.052 mT
same torque on 1.7 muB per atom (rough): 2.847 mT
demagnetizing field, same moment: 1.861 T
damping 0.01 (rough) times that field: 18.61 mT
Oersted field at radius 50 nm: 1.267 mT
free thickness 0.88 nm / spin-flip length 40 nm (rough): 0.022
stack 1.76 nm / mean free path 10 nm (rough): 0.176
largest bias-induced site charge: 5.23e-05 electrons
its bare Coulomb energy at one spacing: 0.3424 meV
raising the free level by 0.1 eV changes to-pinned torque by 54.7 %
time for current torque alone to turn a rigid layer 1 rad at 1.7 muB: 1.997 ns
lower bound on electron transit time of free layer (top band speed): 3.29 fs
OK
```
